**Trapped charge and centroid from two-polarity tunnelling shifts**

For charge beyond both tunnelling paths, the program tests $Q=(\Delta V_--\Delta V_+)/S$ and $\bar s=-\Delta V_+/Q$. Here $\Delta V_+$ and $\Delta V_-$ are the gate-voltage shifts at fixed current for injection from silicon and from the gate, $S$ is the elastance of the stack, and $\bar s$ is the mean elastance between gate and charge. It computes energy-integrated WKB currents through the charged barrier, solves for the gate voltages, and asserts that the shifts are parallel within 1 mV and return the input charge and centroid. For the Al₂O₃/SiO₂ example the output gives $3.00\times10^{12}$ electrons/cm² at 9.00 nm, equal to the input at the printed digits. For a sheet at distance $d$ inside the gate path with exit distance $y$, it asserts the weight $g=(1-d/y)^{3/2}$ against both WKB and full-wave calculations. A sheet of $10^{12}$ electrons/cm² at 2 nm then appears as $4.6\times10^{11}$ electrons/cm² at 4.3 nm, and its shift varies with current. Further assertions cover reading errors, charge next to the two electrodes with the injecting barriers frozen, image force, wave reflection, hole accumulation and lateral variation of the charge. Of the electrostatic corrections sized, the electrode drops are the largest: in a Thomas-Fermi estimate that leaves out quantum confinement of the holes, together they raise the extracted charge by about 4%.

## Verification by program

```python
"""
Result under test: trapped charge Q and its centroid in a gate stack follow from
the gate-voltage shifts at fixed tunnelling current for the two polarities,
    Q = (dV_neg - dV_pos)/S,    s_mean = -dV_pos/Q,
where s(x) is the integral of dx/permittivity from the gate and S its full value.
It holds if the charge lies beyond both tunnelling paths. A small sheet inside the
gate path, at distance d < y (y = exit distance), is seen as Q(1-g) at d/(1-g),
with g = (1-d/y)**1.5.
Units inside: nm, eV, V; displacement and charge per area are divided by the
vacuum permittivity, so both are in V/nm; s is in nm. x runs from gate to silicon.
dV_pos: electrons injected from silicon; dV_neg: electrons injected from the gate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

QE, HBAR, M0, EPS0 = const.e, const.hbar, const.m_e, const.epsilon_0
K = np.sqrt(2 * M0 * QE) / HBAR * 1e-9        # wave number of 1 eV, 1/nm
KT = const.k * 300.0 / QE                     # eV
SHEET = 1e4 * QE / EPS0 * 1e-9                # V/nm per (electron/cm2)

# rough typical stack: metal / Al2O3 / SiO2 / p-type silicon
T_HIGHK, T_INTER = 20.0, 1.0
EPS_HIGHK, EPS_INTER, EPS_SI = 9.0, 3.9, 11.7
M_HIGHK, M_INTER = 0.25, 0.40
PHI_GATE, PHI_SI_HIGHK, PHI_SI_INTER = 3.0, 2.8, 3.1
H = 0.02
x = np.arange(int(round((T_HIGHK + T_INTER) / H)) + 1) * H
highk = (x[:-1] + H / 2) < T_HIGHK
eps = np.where(highk, EPS_HIGHK, EPS_INTER)
mass = np.where(highk, M_HIGHK, M_INTER)
step = PHI_SI_INTER - PHI_SI_HIGHK
phi = {"gate": np.where(highk, PHI_GATE, PHI_GATE + step),
       "si": np.where(highk, PHI_SI_HIGHK, PHI_SI_INTER)}
S = np.sum(H / eps)
none = np.zeros_like(x)


def barrier(side, disp, charge, image=0.0):
    """Barrier at both ends of each cell, seen from the injector, and |V|."""
    o = slice(None) if side == "gate" else slice(None, None, -1)
    field = (disp - np.cumsum(charge[o])[:-1]) / eps[o]
    gain = np.concatenate(([0.0], np.cumsum(field * H)))
    volt = gain[-1]
    if image:
        gain = gain + image / np.maximum(x, H)
    return phi[side][o] - gain[:-1], phi[side][o] - gain[1:], mass[o], volt


def action(left, right, m, energy):
    """Twice the WKB integral; exact for a barrier linear in each cell."""
    a = np.maximum(left - energy[:, None], 0.0)
    b = np.maximum(right - energy[:, None], 0.0)
    cell = (2 / 3) * (a * np.sqrt(a) - b * np.sqrt(b)) / (left - right)
    return 2 * K * H * np.sum(np.sqrt(m) * cell, axis=1)


def current(side, disp, charge, image=0.0):
    """Tunnelling current density in A/cm2 at 300 K."""
    depth = 1.5 if side == "gate" else 0.3    # occupied band below Fermi level
    energy = np.linspace(-depth, 0.3, 91)
    left, right, m, _ = barrier(side, disp, charge, image)
    f = np.exp(-action(left, right, m, energy))
    f = f * KT * np.logaddexp(0.0, -energy / KT)
    integral = np.sum((f[1:] + f[:-1]) / 2) * (energy[1] - energy[0])
    return 1e-4 * QE**3 * M0 / (2 * np.pi**2 * HBAR**3) * integral


def bias(side, target, charge, image=0.0):
    """Injector displacement and signed gate voltage at a given current."""
    d = brentq(lambda u: np.log(current(side, u, charge, image) / target),
               2.5, 7.5, xtol=1e-10)
    volt = barrier(side, d, charge, image)[3]
    return d, volt if side == "si" else -volt


def extract(dv_pos, dv_neg):
    """Electrons/cm2 and centroid (nm from gate) for charge in the high-k film."""
    q = (dv_neg - dv_pos) / S
    return -q / SHEET, -EPS_HIGHK * dv_pos / q


def wave_log_t(disp, charge):
    """ln of full-wave transmission, gate -> outgoing wave in the high-k film."""
    left, right, _, _ = barrier("gate", disp, charge)
    u = ((left + right) / 2)[highk]
    k = K * np.sqrt(M_HIGHK * (-u).astype(complex))
    c, s = np.cos(k * H), np.sin(k * H)
    psi, der = 1.0 + 0j, 1j * k[-1]
    for kj, cj, sj in zip(k[::-1], c[::-1], s[::-1]):
        psi, der = psi * cj - der * sj / kj, der * cj + psi * kj * sj
    k_in = K * np.sqrt(5.0)                   # metal: 5 eV kinetic energy
    amp = (psi + der / M_HIGHK / (1j * k_in)) / 2
    return np.log(k[-1].real / M_HIGHK / k_in / abs(amp)**2)


def sheet_at(position, q):
    c = none.copy()
    c[int(round(position / H))] = q
    return c


# ---- Fowler-Nordheim form for gate injection, with its 300 K factor
F_TEST = 0.5
B = 4 / 3 * K * np.sqrt(M_HIGHK) * PHI_GATE**1.5            # V/nm
slope_e = 2 * K * np.sqrt(M_HIGHK * PHI_GATE) / F_TEST      # 1/eV
fn = QE**3 * (F_TEST * 1e9)**2 / (16 * np.pi**2 * HBAR * M_HIGHK * PHI_GATE * QE)
thermal = np.pi * slope_e * KT / np.sin(np.pi * slope_e * KT)
fn = 1e-4 * fn * thermal * np.exp(-B / F_TEST)
j_num = current("gate", F_TEST * EPS_HIGHK, none)
assert abs(j_num / fn - 1) < 0.06             # formula linearizes the exponent

# ---- law for charge inside the path: WKB and full wave
d0, q0 = 4.5, -1e-3
exit0 = PHI_GATE * EPS_HIGHK / d0
fermi = np.array([0.0])


def wkb_log_t(disp, charge):
    return -action(*barrier("gate", disp, charge)[:3], fermi)[0]


def weight(log_t, position):
    dlog = (log_t(d0 + 1e-3, none) - log_t(d0 - 1e-3, none)) / 2e-3
    return -(log_t(d0, sheet_at(position, q0)) - log_t(d0, none)) / (q0 * dlog)


rows = []
for frac in (0.25, 0.5, 0.75):
    pos = round(frac * exit0 / H) * H
    g = (1 - pos / exit0)**1.5
    gk, gw = weight(wkb_log_t, pos), weight(wave_log_t, pos)
    assert abs(gk - g) < 2e-3
    assert abs(gw - g) < 0.03                 # mostly error of the plane-wave ending
    assert 2 / 3 < pos / exit0 / (1 - gk) < 1
    rows.append((pos, g, gk, gw))
assert abs(weight(wave_log_t, 1.5 * exit0)) < 0.01
change_wave = wave_log_t(5.5, none) - wave_log_t(4.0, none)
change_wkb = wkb_log_t(5.5, none) - wkb_log_t(4.0, none)
assert abs(change_wave / change_wkb - 1) < 0.03

# ---- main example: density falling linearly to zero between 7 and 13 nm
N_TRUE, X1, X2 = 3e12, 7.0, 13.0
q_true = -N_TRUE * SHEET


def cumulative(z):
    return 1 - ((X2 - np.clip(z, X1, X2)) / (X2 - X1))**2


trapped = q_true * (cumulative(x + H / 2) - cumulative(x - H / 2))
x_true = quad(lambda z: z * 2 * (X2 - z) / (X2 - X1)**2, X1, X2)[0]
levels = (1e-8, 1e-7, 1e-6)
fresh = {(s, j): bias(s, j, none) for s in ("gate", "si") for j in levels}
filled = {key: bias(*key, trapped) for key in fresh}
shift = {key: filled[key][1] - fresh[key][1] for key in fresh}
for s in ("gate", "si"):
    values = [shift[s, j] for j in levels]
    assert max(values) - min(values) < 1e-3   # parallel within 1 mV
J = 1e-7
dvp, dvn = shift["si", J], shift["gate", J]
n_out, x_out = extract(dvp, dvn)
assert abs(n_out / N_TRUE - 1) < 2e-3 and abs(x_out - x_true) < 0.02


def exit_distance(side, disp):
    left, right, _, _ = barrier(side, disp, none)
    i = np.argmax(right < 0)
    return x[i] + H * left[i] / (left[i] - right[i])


y_gate = {j: exit_distance("gate", fresh["gate", j][0]) for j in levels}
y_si = {j: exit_distance("si", fresh["si", j][0]) for j in levels}
assert max(y_gate.values()) < X1
assert T_HIGHK + T_INTER - max(y_si.values()) > X2

# ---- charge at either electrode: small shift if the injecting barrier is frozen
# (band bending in silicon that responds to the charge makes dV_pos much larger)
hidden = 0.0
for pos in (H, x[-2]):
    c = sheet_at(pos, q_true)
    for s in ("gate", "si"):
        hidden = max(hidden, abs(bias(s, J, c)[1] - fresh[s, J][1]))
assert hidden < 0.02

# ---- second case: sheet inside the gate tunnelling path
N_NEAR, X_NEAR = 1e12, 2.0
q_near = -N_NEAR * SHEET
near = sheet_at(X_NEAR, q_near)
near_neg = {j: bias("gate", j, near)[1] - fresh["gate", j][1] for j in levels}
near_pos = bias("si", J, near)[1] - fresh["si", J][1]
n_app, x_app = extract(near_pos, near_neg[J])
g_near = (1 - X_NEAR / y_gate[J])**1.5
n_law, x_law = N_NEAR * (1 - g_near), X_NEAR / (1 - g_near)
assert abs(n_app / n_law - 1) < 0.08 and abs(x_app / x_law - 1) < 0.08
assert abs(near_neg[1e-6]) - abs(near_neg[1e-8]) > 0.005    # not parallel

# ---- reading errors
SIGMA = 0.010
span = dvp - dvn
err_n = np.sqrt(2) * SIGMA / S / SHEET
err_x = EPS_HIGHK * S * SIGMA * np.hypot(dvp, dvn) / span**2
rng = np.random.default_rng(1)
n_mc, x_mc = extract(dvp + SIGMA * rng.standard_normal(40000),
                     dvn + SIGMA * rng.standard_normal(40000))
assert abs(np.std(n_mc) / err_n - 1) < 0.03
assert abs(np.std(x_mc) / err_x - 1) < 0.03

# ---- neglected: image force (optical permittivity 3)
image = QE / (16 * np.pi * EPS0 * 3.0) * 1e9
image_ratio = current("gate", fresh["gate", J][0], none, image) / J
dvn_image = bias("gate", J, trapped, image)[1] - bias("gate", J, none, image)[1]
assert image_ratio > 2 and abs(dvn_image - dvn) < 1e-3

# ---- neglected: wave reflection from the charge beyond the exit
beta = np.log(100) / abs(fresh["gate", 1e-6][1] - fresh["gate", 1e-8][1])
wave_error = max(abs(wave_log_t(d, trapped) - wave_log_t(d, none))
                 for d in np.linspace(4.4, 5.2, 9)) / beta
assert wave_error < 0.01

# ---- neglected: hole accumulation in silicon, degenerate Thomas-Fermi, mass 0.6
source = QE / EPS0 * 1e9 / EPS_SI * (K**2 * 0.6)**1.5 / (3 * np.pi**2)


def bending(disp):
    return (5 * (disp / EPS_SI)**2 / (4 * source))**0.4


d_gate = fresh["gate", J][0]
e_s, f_s = bending(d_gate), d_gate / EPS_SI


def reached(z, v):
    return v[0] - 0.1 * e_s


reached.terminal = True
sol = solve_ivp(lambda z, v: [-v[1], -source * max(v[0], 0.0)**1.5],
                (0, 50), [e_s, f_s], events=reached, rtol=1e-9, atol=1e-12)
assert abs(sol.y[1, -1] / f_s / 0.1**1.25 - 1) < 1e-3
dv_accum = bending(d_gate - q_true) - e_s
dv_metal = -q_true * 0.05                     # gate screening length 0.05 nm
n_el, x_el = extract(dvp + dv_metal, dvn - dv_accum)

# ---- neglected: trapped charge varying laterally by 10 % rms (wide patches)
grid = np.linspace(-0.5, 0.5, 15) + fresh["si", J][0]
curve = CubicSpline(grid * S, [np.log(current("si", d, none)) for d in grid])
z, w = np.polynomial.hermite_e.hermegauss(12)
w = w / w.sum()
spread = 0.1 * dvp
v0 = fresh["si", J][1]
v_lat = brentq(lambda v: np.log(np.sum(w * np.exp(curve(v - spread * z))) / J),
               v0 - 0.3, v0 + 0.3)
lateral = v_lat - v0
lateral_law = -curve(v0, 1) * spread**2 / 2
assert abs(lateral / lateral_law - 1) < 0.2   # law omits curvature of ln J

# ---- fields and filling during a 0.1 s reading
f_highk = max(d_gate - q_true, filled["si", J][0] - q_true) / EPS_HIGHK * 10
f_inter = (d_gate - q_true) / EPS_INTER * 10
read_fill = J * 0.1 / QE

print(f"Al2O3: {T_HIGHK} nm, permittivity {EPS_HIGHK}, mass {M_HIGHK} m0")
print(f"SiO2: {T_INTER} nm, permittivity {EPS_INTER}, mass {M_INTER} m0")
print(f"barriers gate/Al2O3, Si/Al2O3, Si/SiO2: {PHI_GATE}, {PHI_SI_HIGHK}, "
      f"{PHI_SI_INTER} eV")
print(f"S times vacuum permittivity: {S:.4f} nm; SiO2-equivalent {3.9*S:.2f} nm")
print(f"FN exponent constant B, gate side: {B*10:.1f} MV/cm")
print(f"J at 5 MV/cm, integral and FN formula: {j_num:.3e}, {fn:.3e} A/cm2")
print(f"exit distance for the weight test: {exit0:.2f} nm")
for pos, g, gk, gw in rows:
    print(f"sheet at {pos:.2f} nm: g law {g:.4f}, WKB {gk:.4f}, wave {gw:.4f}")
print(f"input: {N_TRUE:.2e} electrons/cm2, centroid {x_true:.3f} nm from gate")
print(f"input charge {-N_TRUE*QE*1e6:.4f} uC/cm2; Q/eps0 {q_true:.4f} V/nm")
for j in levels:
    print(f"J={j:.0e} A/cm2: fresh V+ {fresh['si', j][1]:.3f} V, "
          f"V- {fresh['gate', j][1]:.3f} V")
    print(f"  shifts dV+ {shift['si', j]:.4f} V, dV- {shift['gate', j]:.4f} V")
    print(f"  exit distance from gate {y_gate[j]:.2f} nm, from Si {y_si[j]:.2f} nm")
print(f"extracted at 1e-7 A/cm2: {n_out:.4e} electrons/cm2, {x_out:.3f} nm")
print(f"extracted charge: {-n_out*QE*1e6:.4f} uC/cm2")
print(f"10 mV reading error: {err_n:.2e} electrons/cm2, {err_x:.3f} nm")
print(f"largest shift, same charge 0.02 nm from an electrode, barriers frozen: {hidden*1e3:.1f} mV")
print(f"near sheet, input: {N_NEAR:.1e} electrons/cm2 at {X_NEAR} nm")
for j in levels:
    print(f"  near sheet dV- at {j:.0e} A/cm2: {near_neg[j]*1e3:.1f} mV")
print(f"  near sheet dV+ at 1e-7 A/cm2: {near_pos*1e3:.1f} mV; g {g_near:.4f}")
print(f"  apparent, from shifts: {n_app:.3e} electrons/cm2 at {x_app:.2f} nm")
print(f"  apparent, from law: {n_law:.3e} electrons/cm2 at {x_law:.2f} nm")
print(f"  two thirds of exit distance: {2*y_gate[J]/3:.2f} nm")
print(f"image force: current times {image_ratio:.1f}, "
      f"dV- changes by {abs(dvn_image-dvn)*1e3:.3f} mV")
print(f"wave reflection plus error of the plane-wave ending: at most {wave_error*1e3:.2f} mV")
print(f"Si accumulation: bending {e_s:.3f} eV, adds {dv_accum*1e3:.1f} mV to |dV-|")
print(f"gate penetration (0.05 nm): adds {dv_metal*1e3:.1f} mV to dV+")
print(f"extraction with both electrode drops: {n_el:.3e} /cm2, {x_el:.2f} nm")
print(f"10 % lateral spread: dV+ changes by {lateral*1e3:.2f} mV "
      f"(law {lateral_law*1e3:.2f} mV)")
print(f"electrons passed in 0.1 s at 1e-7 A/cm2: {read_fill:.2e} /cm2")
print(f"largest field at 1e-7 A/cm2: Al2O3 {f_highk:.2f}, SiO2 {f_inter:.2f} MV/cm")
print("finished without a failed check")
```

Running it gives:

```
Al2O3: 20.0 nm, permittivity 9.0, mass 0.25 m0
SiO2: 1.0 nm, permittivity 3.9, mass 0.4 m0
barriers gate/Al2O3, Si/Al2O3, Si/SiO2: 3.0, 2.8, 3.1 eV
S times vacuum permittivity: 2.4786 nm; SiO2-equivalent 9.67 nm
FN exponent constant B, gate side: 177.5 MV/cm
J at 5 MV/cm, integral and FN formula: 2.813e-08, 2.872e-08 A/cm2
exit distance for the weight test: 6.00 nm
sheet at 1.50 nm: g law 0.6495, WKB 0.6494, wave 0.6478
sheet at 3.00 nm: g law 0.3536, WKB 0.3535, wave 0.3509
sheet at 4.50 nm: g law 0.1250, WKB 0.1250, wave 0.1221
input: 3.00e+12 electrons/cm2, centroid 9.000 nm from gate
input charge -0.4807 uC/cm2; Q/eps0 -0.5429 V/nm
J=1e-08 A/cm2: fresh V+ 8.123 V, V- -10.847 V
  shifts dV+ 0.5429 V, dV- -0.8027 V
  exit distance from gate 6.17 nm, from Si 6.38 nm
J=1e-07 A/cm2: fresh V+ 8.572 V, V- -11.553 V
  shifts dV+ 0.5429 V, dV- -0.8027 V
  exit distance from gate 5.79 nm, from Si 5.98 nm
J=1e-06 A/cm2: fresh V+ 9.073 V, V- -12.352 V
  shifts dV+ 0.5429 V, dV- -0.8027 V
  exit distance from gate 5.42 nm, from Si 5.58 nm
extracted at 1e-7 A/cm2: 3.0000e+12 electrons/cm2, 9.000 nm
extracted charge: -0.4807 uC/cm2
10 mV reading error: 3.15e+10 electrons/cm2, 0.119 nm
largest shift, same charge 0.02 nm from an electrode, barriers frozen: 9.0 mV
near sheet, input: 1.0e+12 electrons/cm2 at 2.0 nm
  near sheet dV- at 1e-08 A/cm2: -155.9 mV
  near sheet dV- at 1e-07 A/cm2: -166.6 mV
  near sheet dV- at 1e-06 A/cm2: -178.6 mV
  near sheet dV+ at 1e-7 A/cm2: 40.2 mV; g 0.5298
  apparent, from shifts: 4.612e+11 electrons/cm2 at 4.34 nm
  apparent, from law: 4.702e+11 electrons/cm2 at 4.25 nm
  two thirds of exit distance: 3.86 nm
image force: current times 4.7, dV- changes by 0.000 mV
wave reflection plus error of the plane-wave ending: at most 1.20 mV
Si accumulation: bending 0.326 eV, adds 30.1 mV to |dV-|
gate penetration (0.05 nm): adds 27.1 mV to dV+
extraction with both electrode drops: 3.128e+12 /cm2, 9.06 nm
10 % lateral spread: dV+ changes by -6.82 mV (law -7.16 mV)
electrons passed in 0.1 s at 1e-7 A/cm2: 6.24e+10 /cm2
largest field at 1e-7 A/cm2: Al2O3 5.78, SiO2 13.34 MV/cm
finished without a failed check
```
